# Zone-Centre Optical Modes of Ferroelectric Hafnia and Their Selection Rules: a program that tests the result

```python
"""Optical modes of twelve-atom Pca2_1 hafnia at zero wavevector.
Result under test: 8 A1 + 9 A2 + 8 B1 + 8 B2; 33 Raman and 24 infrared allowed.
Axes x, y, z lie along a, b, c; c is polar; B1 transforms as x, B2 as y.
D: mass-weighted force constants, eV/(angstrom^2 amu).
U: action of a symmetry operation on the 36 atomic displacements.
The springs, charges and bond polarizabilities are round model values.
"""
import itertools
import numpy as np
from scipy import constants as sc

SPECIES = np.array([0] * 4 + [1] * 8)          # 0 = Hf, 1 = O
MASS = np.where(SPECIES == 0, 178.5, 16.0)     # amu
CHARGE = np.where(SPECIES == 0, 5.0, -2.5)     # effective charges, e
ROOT_MASS = np.repeat(np.sqrt(MASS), 3)
STIFF = {0: (2.0, 3.5), 1: (8.0, 2.1), 2: (1.5, 2.6)}  # eV/A^2, A
SPRING_POWER, CUTOFF = 6, 4.0                  # decay power; angstrom
ACROSS, ALONG, BOND = 0.5, 1.5, 2.1            # angstrom^3 (two), angstrom
TO_MEV = 1e3 * sc.hbar * np.sqrt(sc.e / (sc.atomic_mass * 1e-20)) / sc.e
NAMES = ("A1", "A2", "B1", "B2")


def make_crystal(sites):
    atoms = []
    for x, y, z in sites:
        atoms += [(x, y, z), (-x, -y, z + .5),
                  (x + .5, -y, z), (.5 - x, y, z + .5)]
    return np.array(atoms) % 1.0


def find_operations(frac, cell):
    """Search all axis-reversing operations with any translation."""
    found = []
    for signs in itertools.product((1, -1), repeat=3):
        turned = frac * np.array(signs)
        for target in range(4):
            image = turned + frac[target] - turned[0]
            gap = image[:, None] - frac[None]
            gap = np.abs((gap - np.round(gap)) * cell).max(axis=2)
            match = (gap < 1e-5) & (SPECIES[:, None] == SPECIES[None])
            if np.all(match.sum(axis=1) == 1):
                found.append((signs, match.argmax(axis=1)))
    return found


def displacement_matrix(signs, perm):
    matrix = np.zeros((36, 36))
    for atom, image in enumerate(perm):
        for axis in range(3):
            matrix[3 * image + axis, 3 * atom + axis] = signs[axis]
    return matrix


def find_pairs(frac, cell):
    pairs = []
    for i, j in itertools.product(range(12), repeat=2):
        for shift in itertools.product((-1, 0, 1), repeat=3):
            vector = (frac[j] - frac[i] + np.array(shift)) * cell
            if 1e-6 < np.linalg.norm(vector) < CUTOFF:
                pairs.append((i, j, vector))
    return pairs


def stiffness(i, j, length):
    strength, reference = STIFF[int(SPECIES[i] + SPECIES[j])]
    return strength * (reference / length) ** SPRING_POWER


def dynamical(pairs, wavevector=np.zeros(3)):
    result = np.zeros((36, 36), complex)
    for i, j, vector in pairs:
        length = np.linalg.norm(vector)
        block = stiffness(i, j, length) * np.outer(vector, vector) / length**2
        a, b = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        result[a, a] += block / MASS[i]
        phase = np.exp(1j * wavevector @ vector)
        result[a, b] -= block * phase / np.sqrt(MASS[i] * MASS[j])
    return result


def spring_energy(pairs, shift):
    total = 0.0
    for i, j, vector in pairs:
        length = np.linalg.norm(vector)
        stretch = np.linalg.norm(vector + shift[j] - shift[i]) - length
        total += 0.25 * stiffness(i, j, length) * stretch**2
    return total


def polarizability_gradient(pairs):
    """Central differences of a sum of Hf-O bond polarizabilities.
    Each bond grows as the cube of its length. A square law would be
    purely quadratic in the bond vector, and its first derivative would
    vanish by accident at a tetrahedral oxygen.
    """
    bonds = [(i, j, v) for i, j, v in pairs if SPECIES[i] == 0
             and SPECIES[j] == 1 and np.linalg.norm(v) < 2.6]
    first = np.array([b[0] for b in bonds])
    second = np.array([b[1] for b in bonds])
    vectors = np.array([b[2] for b in bonds])

    def tensor(shift):
        r = vectors + shift[second] - shift[first]
        length = np.linalg.norm(r, axis=1)
        growth = (length / BOND) ** 3
        unit = r / length[:, None]
        t = ACROSS * growth.sum() * np.eye(3)
        t += (ALONG - ACROSS) * (unit * growth[:, None]).T @ unit
        return np.array([t[0, 0], t[1, 1], t[2, 2],
                         t[1, 2], t[0, 2], t[0, 1]])

    gradient, step = np.zeros((6, 36)), 1e-3
    for k in range(36):
        shift = np.zeros(36)
        shift[k] = step
        shift = shift.reshape(12, 3)
        gradient[:, k] = (tensor(shift) - tensor(-shift)) / (2 * step)
    return gradient, bonds


def count_active(squares, amplitudes):
    """Count active modes; a degenerate set counts by its rank."""
    tolerance = 1e-6 * np.abs(amplitudes).max()
    edges = np.flatnonzero(np.diff(squares) > 1e-8) + 1
    groups = np.split(np.arange(len(squares)), edges)
    return sum(int(np.linalg.matrix_rank(amplitudes[:, g], tol=tolerance))
               for g in groups)


def analyse(frac, cell):
    pairs = find_pairs(frac, cell)
    matrix = dynamical(pairs).real
    squares, vectors = np.linalg.eigh(matrix)
    dipole = np.kron(CHARGE, np.eye(3)) / ROOT_MASS @ vectors
    gradient, bonds = polarizability_gradient(pairs)
    raman = gradient / ROOT_MASS @ vectors
    return pairs, matrix, squares, vectors, dipole, raman, bonds


cell = np.array([5.2, 5.0, 5.1])
sites = [(.03, .27, .25), (.36, .07, .10), (.27, .54, .50)]
frac = make_crystal(sites)
operations = find_operations(frac, cell)
assert len(operations) == 4
assert {s for s, _ in operations} == {(1, 1, 1), (-1, -1, 1),
                                      (1, -1, 1), (-1, 1, 1)}
actions = [displacement_matrix(s, p) for s, p in operations]
for left, right in itertools.product(actions, repeat=2):
    assert any(np.array_equal(left @ right, other) for other in actions)
table = {"A1": [1 for s, _ in operations],
         "A2": [s[0] * s[1] for s, _ in operations],
         "B1": [s[0] for s, _ in operations],
         "B2": [s[1] for s, _ in operations]}
characters = [np.trace(u) for u in actions]
for (signs, perm), character in zip(operations, characters):
    fixed = int(np.sum(perm == np.arange(12)))
    assert fixed == (12 if signs == (1, 1, 1) else 0)
    assert character == fixed * sum(signs)
total = {n: float(np.dot(table[n], characters)) / 4 for n in NAMES}
assert all(total[n] == 9 for n in NAMES)

pairs, D, squares, vectors, dipole, raman, bonds = analyse(frac, cell)
force_constants = D * np.outer(ROOT_MASS, ROOT_MASS)
trial = np.random.default_rng(4).normal(size=36)
step = 1e-4
shift = step * trial.reshape(12, 3)
curvature = (spring_energy(pairs, shift) + spring_energy(pairs, -shift))
assert np.isclose(curvature / step**2, trial @ force_constants @ trial,
                  rtol=1e-4)
for action in actions:
    assert np.allclose(action @ D @ action.T, D, atol=1e-10)
assert np.all(np.abs(squares[:3]) < 1e-10) and squares[3] > 1e-4
for axis, name in ((0, "B1"), (1, "B2"), (2, "A1")):
    rigid = np.kron(np.ones(12), np.eye(3)[axis])
    for action, sign in zip(actions, table[name]):
        assert np.allclose(action @ rigid, sign * rigid)
    assert np.allclose(force_constants @ rigid, 0, atol=1e-9)


def label(vector):
    measured = [vector @ action @ vector for action in actions]
    hits = [n for n in NAMES if np.allclose(measured, table[n], atol=1e-5)]
    assert len(hits) == 1
    return hits[0]


labels = np.array([label(vectors[:, k]) for k in range(3, 36)])
energies = TO_MEV * np.sqrt(squares[3:])
counts = {n: int(np.sum(labels == n)) for n in NAMES}
assert counts == {"A1": 8, "A2": 9, "B1": 8, "B2": 8}
infrared_count = count_active(squares, dipole)
raman_count = count_active(squares, raman)
assert infrared_count == 24 and raman_count == 33
dipole_rule = {"A1": [2], "A2": [], "B1": [0], "B2": [1]}
raman_rule = {"A1": [0, 1, 2], "A2": [5], "B1": [4], "B2": [3]}
for amplitudes, rule in ((dipole, dipole_rule), (raman, raman_rule)):
    scale = np.abs(amplitudes).max()
    for k, name in enumerate(labels):
        column = np.abs(amplitudes[:, k + 3]) / scale
        assert np.all(np.delete(column, rule[name]) < 1e-7)
        if rule[name]:
            assert column[rule[name]].max() > 1e-6

# Control: a cubic twelve-atom cell with ideal fluorite positions.
cubic_cell = np.array([5.1] * 3)
cubic = make_crystal([(0, .25, .25), (.25, 0, 0), (.25, .5, .5)])
cubic_operations = find_operations(cubic, cubic_cell)
assert len(cubic_operations) == 32
control = analyse(cubic, cubic_cell)
# The activities must be real signals, far above rounding noise.
assert min(np.abs(control[4]).max(), np.abs(control[5]).max()) > 1e-3
cubic_infrared = count_active(control[2], control[4])
cubic_raman = count_active(control[2], control[5])
assert cubic_infrared == 3 and cubic_raman == 3

# Long-range electric field for wavevectors along the three axes.
volume, eps_inf = float(np.prod(cell)), 5.0
field_factor = sc.e / sc.epsilon_0 * 1e10 / (eps_inf * volume)
longitudinal, lo_shifts = {}, {}
for axis, name in ((2, "A1"), (0, "B1"), (1, "B2")):
    polar = np.kron(CHARGE, np.eye(3)[axis]) / ROOT_MASS
    w2, modes = np.linalg.eigh(D + field_factor * np.outer(polar, polar))
    new = TO_MEV * np.sqrt(w2[3:])
    new_labels = np.array([label(modes[:, k]) for k in range(3, 36)])
    for other in NAMES:
        if other != name:
            assert np.allclose(new[new_labels == other],
                               energies[labels == other], atol=1e-7)
    longitudinal[name] = new[new_labels == name]
    lo_shifts[name] = longitudinal[name] - energies[labels == name]
    assert lo_shifts[name].min() > 1e-7
all_lines = np.sort(np.concatenate([energies, *longitudinal.values()]))
assert len(all_lines) == 57 and np.diff(all_lines).min() > 1e-7

# Phonon wavevector in backscattering, twice that of the light in the
# crystal; taken along c, with short-range springs only.
wavelength, index = 532.0, 2.1
q_light = 4 * np.pi * index / (wavelength * 10)       # 1/angstrom
q_squares = np.linalg.eigvalsh(dynamical(pairs, np.array([0, 0, q_light])))
q_shift = np.abs(TO_MEV * np.sqrt(q_squares[3:]) - energies).max()
q_fraction = q_light / (np.pi / cell[2])

# Static field: linear displacements and surviving symmetry.
# The unweighted mean displacement of the atoms is held at zero.
field_mv_cm = 2.0
field = field_mv_cm * 1e8 * 1e-10                     # V/angstrom
inverse = np.linalg.pinv(force_constants, rcond=1e-10, hermitian=True)
survivors, moves = [], []
for axis in range(3):
    move = inverse @ (field * np.kron(CHARGE, np.eye(3)[axis]))
    move = move.reshape(12, 3)
    moves.append(np.linalg.norm(move, axis=1).max())
    survivors.append(len(find_operations(frac + move / cell, cell)))
assert survivors == [2, 2, 4]

ir_strength = (dipole[:, 3:]**2).sum(axis=0)
weights = np.array([1, 1, 1, 2, 2, 2])
raman_strength = (weights[:, None] * raman[:, 3:]**2).sum(axis=0)
polar_modes = labels != "A2"
weak_ir = int(np.sum(ir_strength[polar_modes] < .01 * ir_strength.max()))
weak_raman = int(np.sum(raman_strength < .01 * raman_strength.max()))
width, temperature = 1.0, 300.0
close = int(np.sum(np.diff(energies) < width))
thermal = 1e3 * sc.k * temperature / sc.e
occupation = 1 / np.expm1(energies[[0, -1]] / thermal)
lengths = np.array([np.linalg.norm(v) for _, _, v in bonds])
neighbours = [sum(i == a or j == a for i, j, _ in bonds) for a in (0, 4, 8)]
assert neighbours == [7, 3, 4]

print("Cell a, b, c (angstrom):", *cell)
for name, site in zip(("Hf", "O1", "O2"), sites):
    print(f"{name} fractional position:", *site)
print("Masses Hf, O (amu):", MASS[0], MASS[4])
print("Effective charges Hf, O (e):", CHARGE[0], CHARGE[4])
for key, name in ((1, "Hf-O"), (2, "O-O"), (0, "Hf-Hf")):
    print(f"{name} spring (eV/A^2), at length (A):", *STIFF[key])
print("Spring decay power, cutoff (angstrom):", SPRING_POWER, CUTOFF)
print("Bond polarizability across, along (A^3):", ACROSS, ALONG)
print("Its reference bond length (angstrom):", BOND)
print("Neighbours of Hf, O1, O2:", *neighbours)
print(f"Hf-O bonds (angstrom): {lengths.min():.3f} to {lengths.max():.3f}")
print("Symmetry operations found:", len(operations))
for (signs, _), character in zip(operations, characters):
    print("Signs", signs, "character", int(character))
print("All modes:", *[f"{int(total[n])}{n}" for n in NAMES])
print("Optical modes:", *[f"{counts[n]}{n}" for n in NAMES])
print("Raman-active optical modes:", raman_count)
print("Infrared-active optical modes:", infrared_count)
for name in NAMES:
    print(f"{name} (meV):", *[f"{e:.1f}" for e in energies[labels == name]])
to_cm = sc.e * 1e-3 / (sc.h * sc.c * 100)
print(f"Lowest, highest optical mode (cm^-1): "
      f"{energies[0] * to_cm:.0f}, {energies[-1] * to_cm:.0f}")
print("Infrared lines below 1% of strongest:", weak_ir)
print("Raman activities below 1% of strongest:", weak_raman)
print("Fluorite control, operations found:", len(cubic_operations))
print("Fluorite control, Raman, infrared:", cubic_raman, cubic_infrared)
print("High-frequency permittivity:", eps_inf)
for name in ("A1", "B1", "B2"):
    print(f"{name} longitudinal (meV):",
          *[f"{e:.1f}" for e in longitudinal[name]])
    print(f"{name} largest field shift (meV): {lo_shifts[name].max():.1f}")
print("Distinct energies over three axes:", len(all_lines))
print(f"Light wavelength (nm), index: {wavelength:.0f}, {index}")
print(f"Backscattering phonon wavevector / zone boundary: {q_fraction:.4f}")
print(f"Largest energy shift, wavevector on c (meV): {q_shift:.1e}")
print(f"Neighbouring lines closer than {width} meV:", close)
print(f"Occupation at {temperature:.0f} K, lowest, highest mode: "
      f"{occupation[0]:.2f}, {occupation[1]:.3f}")
print(f"Static field (MV/cm): {field_mv_cm}")
print("Largest shift at zero mean shift, field on a, b, c (angstrom):",
      *[f"{m:.4f}" for m in moves])
print("Operations left, field on a, b, c:", *survivors)
print("verified")
```

It prints:

```
Cell a, b, c (angstrom): 5.2 5.0 5.1
Hf fractional position: 0.03 0.27 0.25
O1 fractional position: 0.36 0.07 0.1
O2 fractional position: 0.27 0.54 0.5
Masses Hf, O (amu): 178.5 16.0
Effective charges Hf, O (e): 5.0 -2.5
Hf-O spring (eV/A^2), at length (A): 8.0 2.1
O-O spring (eV/A^2), at length (A): 1.5 2.6
Hf-Hf spring (eV/A^2), at length (A): 2.0 3.5
Spring decay power, cutoff (angstrom): 6 4.0
Bond polarizability across, along (A^3): 0.5 1.5
Its reference bond length (angstrom): 2.1
Neighbours of Hf, O1, O2: 7 3 4
Hf-O bonds (angstrom): 2.063 to 2.237
Symmetry operations found: 4
Signs (1, 1, 1) character 36
Signs (1, -1, 1) character 0
Signs (-1, 1, 1) character 0
Signs (-1, -1, 1) character 0
All modes: 9A1 9A2 9B1 9B2
Optical modes: 8A1 9A2 8B1 8B2
Raman-active optical modes: 33
Infrared-active optical modes: 24
A1 (meV): 17.4 26.5 30.0 47.8 53.2 54.9 60.8 71.8
A2 (meV): 17.2 17.9 20.2 37.5 53.0 62.9 64.8 69.8 74.3
B1 (meV): 17.9 26.8 34.0 52.6 54.7 60.4 69.0 72.0
B2 (meV): 18.4 26.6 35.2 49.7 57.4 60.7 68.2 72.7
Lowest, highest optical mode (cm^-1): 139, 599
Infrared lines below 1% of strongest: 8
Raman activities below 1% of strongest: 9
Fluorite control, operations found: 32
Fluorite control, Raman, infrared: 3 3
High-frequency permittivity: 5.0
A1 longitudinal (meV): 17.4 26.6 34.0 51.1 53.8 56.5 71.5 84.4
A1 largest field shift (meV): 12.6
B1 longitudinal (meV): 17.9 26.8 40.1 52.7 58.3 67.7 72.0 84.6
B1 largest field shift (meV): 12.6
B2 longitudinal (meV): 18.4 26.6 42.2 51.1 60.7 66.3 70.4 86.0
B2 largest field shift (meV): 13.2
Distinct energies over three axes: 57
Light wavelength (nm), index: 532, 2.1
Backscattering phonon wavevector / zone boundary: 0.0081
Largest energy shift, wavevector on c (meV): 4.5e-04
Neighbouring lines closer than 1.0 meV: 15
Occupation at 300 K, lowest, highest mode: 1.06, 0.060
Static field (MV/cm): 2.0
Largest shift at zero mean shift, field on a, b, c (angstrom): 0.0063 0.0058 0.0071
Operations left, field on a, b, c: 2 2 4
verified
```
